# Lifetime linewidth and hyperfine splitting of the phosphorus-bound exciton in silicon: test program

```python
# Result under test: a phosphorus-bound exciton in silicon with total lifetime
# tau has the lifetime-limited full width at half maximum (FWHM) hbar/tau.
# The donor hyperfine splitting A (a frequency) is 2*pi*A*tau times larger.
# S and I are the donor electron and nuclear spins, both 1/2.
# Dephasing, fields, strain and mass disorder can broaden the line further.
# Selecting photons emitted late can give a line narrower than hbar/tau.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

lifetime_ns = 272.0
hyperfine_MHz = 117.5
tau = lifetime_ns * 1e-9
neV_per_MHz = const.h * 1e6 / const.e * 1e9

# Derived formulas
width_neV = const.hbar / tau / const.e * 1e9
width_MHz = 1 / (2 * np.pi * tau) / 1e6
splitting_neV = hyperfine_MHz * neV_per_MHz
ratio = 2 * np.pi * hyperfine_MHz * 1e6 * tau

# Test 1: one excited level coupled to a photon and an Auger continuum.
# Energies are in units of the total golden-rule width, with hbar = 1.
photon_share = 0.2
mode_energy = np.linspace(-20, 20, 801)
spacing = mode_energy[1] - mode_energy[0]
n_modes = len(mode_energy)
H = np.diag(np.concatenate(([0.0], mode_energy, mode_energy)))
H[0, 1:n_modes + 1] = np.sqrt(photon_share * spacing / (2 * np.pi))
H[0, n_modes + 1:] = np.sqrt((1 - photon_share) * spacing / (2 * np.pi))
H[1:, 0] = H[0, 1:]
energies, vectors = np.linalg.eigh(H)


def excited_population(time):
    return abs(np.sum(vectors[0]**2 * np.exp(-1j * energies * time)))**2


decay_rate = np.log(excited_population(1.0) / excited_population(3.0)) / 2
late_state = vectors @ (np.exp(-1j * energies * 24.0) * vectors[0])
photon_spectrum = abs(late_state[1:n_modes + 1])**2
center = n_modes // 2
right_side = slice(center, center + 41)
half_width = np.interp(-0.5 * photon_spectrum[center],
                       -photon_spectrum[right_side], mode_energy[right_side])
photon_width = 2 * half_width
width_times_lifetime = photon_width / decay_rate
# The finite band shifts the width and the rate by nearly two percent each,
# but their quotient stays within one percent of 1.
assert abs(width_times_lifetime - 1) < 0.01

# Test 2: pure dephasing, from a numerical Fourier integral (time unit tau)
dephasing_time = 2.0


def spectrum(omega):
    return quad(lambda t: np.exp(-t / 2 - t / dephasing_time)
                * np.cos(omega * t), 0, 40, limit=200)[0]


peak = spectrum(0.0)
dephased_width = 2 * brentq(lambda w: spectrum(w) - peak / 2, 0.1, 5)
assert abs(dephased_width - (1 + 2 / dephasing_time)) < 1e-5

# Test 3: donor spin levels by diagonalization, in MHz
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5]).astype(complex)
unit = np.eye(2)
g_electron = 2.0
electron_MHz_per_T = (g_electron * const.physical_constants["Bohr magneton"][0]
                      / const.h / 1e6)
nuclear_MHz_per_T = 17.2


def donor_levels(field_T):
    h_spin = hyperfine_MHz * sum(np.kron(s, s) for s in (sx, sy, sz))
    h_spin = h_spin + electron_MHz_per_T * field_T * np.kron(sz, unit)
    h_spin = h_spin - nuclear_MHz_per_T * field_T * np.kron(unit, sz)
    return np.linalg.eigvalsh(h_spin)


zero_field = donor_levels(0.0)
zero_field_splitting = zero_field[1] - zero_field[0]
assert np.allclose(zero_field[1:], hyperfine_MHz / 4, atol=1e-9)
assert abs(zero_field_splitting - hyperfine_MHz) < 1e-9

# The upper two levels share electron spin up. The nuclear Zeeman energy is
# the same in the bound exciton, so it is removed from the optical splitting.
high_field_T = 1.0
high_levels = donor_levels(high_field_T)
optical_high_MHz = (high_levels[3] - high_levels[2]
                    + nuclear_MHz_per_T * high_field_T)
# Second-order hyperfine mixing at 1 T is of order 0.1 MHz.
assert abs(optical_high_MHz - hyperfine_MHz / 2) < 0.3

# Test 4: the headline numbers, from the two diagonalizations
numerical_width_neV = width_times_lifetime * const.hbar / tau / const.e * 1e9
numerical_ratio = zero_field_splitting * neV_per_MHz / numerical_width_neV
assert abs(numerical_ratio / ratio - 1) < 0.01
assert abs(width_neV - 2.4) < 0.05
assert abs(ratio / 200 - 1) < 0.02

# Neglected effect: Earth's magnetic field spreads the triplet
earth_field_T = 50e-6
earth_levels = donor_levels(earth_field_T)
earth_spread_neV = (earth_levels[3] - earth_levels[1]) * neV_per_MHz
earth_formula_neV = electron_MHz_per_T * earth_field_T * neV_per_MHz
assert abs(earth_spread_neV / earth_formula_neV - 1) < 0.01
assert earth_spread_neV > width_neV

# Neglected effect: strain that shifts the line by one natural width
deformation_eV = 5.0
strain_one_width = width_neV * 1e-9 / deformation_eV

# Neglected effect: random isotope masses under a hydrogenic envelope
lattice_nm = 0.543
radius_nm = 2.5
gap_shift_meV_per_u = 1.0
extra_mass = np.array([0.0, 1.0, 2.0])
fractions = np.array([0.92, 0.05, 0.03])
mass_variance = fractions @ extra_mass**2 - (fractions @ extra_mass)**2
atom_volume = lattice_nm**3 / 8
effective_atoms = 8 * np.pi * radius_nm**3 / atom_volume
cells = np.arange(-16, 17)
X, Y, Z = np.meshgrid(cells, cells, cells, indexing="ij")
sum_weight_squared = 0.0
for fcc in ((0, 0, 0), (0, .5, .5), (.5, 0, .5), (.5, .5, 0)):
    for shift in (0.0, 0.25):
        r = lattice_nm * np.sqrt((X + fcc[0] + shift)**2
                                 + (Y + fcc[1] + shift)**2
                                 + (Z + fcc[2] + shift)**2)
        weight = (atom_volume * np.exp(-2 * r / radius_nm)
                  / (np.pi * radius_nm**3))
        sum_weight_squared += np.sum(weight**2)
assert abs(sum_weight_squared * effective_atoms - 1) < 2e-3
disorder_rms_neV = (gap_shift_meV_per_u * 1e6
                    * np.sqrt(mass_variance / effective_atoms))
disorder_fwhm_neV = 2 * np.sqrt(2 * np.log(2)) * disorder_rms_neV
assert disorder_fwhm_neV > splitting_neV

# Temperature of use: populations of the two hyperfine levels
temperature_K = 4.2
thermal_neV = const.k * temperature_K / const.e * 1e9
boltzmann = np.exp(-splitting_neV / thermal_neV)
triplet_fraction = 3 * boltzmann / (1 + 3 * boltzmann)

print(f"Input lifetime: {lifetime_ns:.0f} ns")
print(f"Input hyperfine splitting: {hyperfine_MHz:.1f} MHz")
print(f"hbar: {const.hbar / const.e:.4e} eV s")
print(f"Total decay rate 1/tau: {1 / tau:.3e} 1/s")
print(f"Natural FWHM hbar/tau: {width_neV:.3f} neV")
print(f"Natural FWHM in frequency: {width_MHz:.4f} MHz")
print(f"Half width hbar/(2 tau): {width_neV / 2:.3f} neV")
print(f"Wrong width h/tau: {2 * np.pi * width_neV:.2f} neV")
print(f"Energy of 1 MHz: {neV_per_MHz:.4f} neV")
print(f"Hyperfine splitting: {splitting_neV:.1f} neV")
print(f"Splitting / natural FWHM: {ratio:.1f}")
print(f"Two-channel model, photon share: {photon_share:.2f}")
print(f"Model photon FWHM: {photon_width:.4f} model units")
print(f"Model population decay rate: {decay_rate:.4f} model units")
print(f"Model FWHM * lifetime / hbar: {width_times_lifetime:.4f}")
print(f"Triplet level, zero field: {zero_field[3]:.3f} MHz")
print(f"Singlet level, zero field: {zero_field[0]:.3f} MHz")
print(f"High field used: {high_field_T:.1f} T")
print(f"Optical splitting in high field: {optical_high_MHz:.2f} MHz")
print(f"That splitting / natural FWHM: {optical_high_MHz / width_MHz:.1f}")
print(f"Dephasing time that doubles FWHM: {dephasing_time * lifetime_ns:.0f} ns")
print(f"FWHM factor at that time: {dephased_width:.4f}")
print(f"Earth field (rough): {earth_field_T * 1e6:.0f} uT")
print(f"Triplet spread in Earth field: {earth_spread_neV:.2f} neV")
print(f"Deformation potential (rough): {deformation_eV:.0f} eV")
print(f"Strain shifting line by one FWHM: {strain_one_width:.1e}")
print(f"Envelope radius (rough): {radius_nm:.1f} nm")
print(f"Gap shift per mass unit (rough): {gap_shift_meV_per_u:.0f} meV/u")
print("Isotope fractions 28, 29, 30 (rough):", *fractions)
print(f"Mass variance: {mass_variance:.4f} u^2")
print(f"Effective number of atoms: {effective_atoms:.3g}")
print(f"Lattice sum * effective number: {sum_weight_squared * effective_atoms:.4f}")
print(f"Mass-disorder rms spread: {disorder_rms_neV:.2g} neV")
print(f"Mass-disorder FWHM (Gaussian): {disorder_fwhm_neV:.2g} neV")
print(f"Disorder FWHM / hyperfine: {disorder_fwhm_neV / splitting_neV:.2g}")
print(f"Disorder FWHM / natural FWHM: {disorder_fwhm_neV / width_neV:.2g}")
print(f"Temperature: {temperature_K:.1f} K")
print(f"Thermal energy kT: {thermal_neV:.3g} neV")
print(f"Triplet population fraction: {triplet_fraction:.4f}")
print("success")
```

Running it gives:

```
Input lifetime: 272 ns
Input hyperfine splitting: 117.5 MHz
hbar: 6.5821e-16 eV s
Total decay rate 1/tau: 3.676e+06 1/s
Natural FWHM hbar/tau: 2.420 neV
Natural FWHM in frequency: 0.5851 MHz
Half width hbar/(2 tau): 1.210 neV
Wrong width h/tau: 15.20 neV
Energy of 1 MHz: 4.1357 neV
Hyperfine splitting: 485.9 neV
Splitting / natural FWHM: 200.8
Two-channel model, photon share: 0.20
Model photon FWHM: 1.0168 model units
Model population decay rate: 1.0179 model units
Model FWHM * lifetime / hbar: 0.9990
Triplet level, zero field: 29.375 MHz
Singlet level, zero field: -88.125 MHz
High field used: 1.0 T
Optical splitting in high field: 58.63 MHz
That splitting / natural FWHM: 100.2
Dephasing time that doubles FWHM: 544 ns
FWHM factor at that time: 2.0000
Earth field (rough): 50 uT
Triplet spread in Earth field: 5.78 neV
Deformation potential (rough): 5 eV
Strain shifting line by one FWHM: 4.8e-10
Envelope radius (rough): 2.5 nm
Gap shift per mass unit (rough): 1 meV/u
Isotope fractions 28, 29, 30 (rough): 0.92 0.05 0.03
Mass variance: 0.1579 u^2
Effective number of atoms: 1.96e+04
Lattice sum * effective number: 1.0004
Mass-disorder rms spread: 2.8e+03 neV
Mass-disorder FWHM (Gaussian): 6.7e+03 neV
Disorder FWHM / hyperfine: 14
Disorder FWHM / natural FWHM: 2.8e+03
Temperature: 4.2 K
Thermal energy kT: 3.62e+05 neV
Triplet population fraction: 0.7497
success
```
